# The Three-Halves Law for Surface Tension Near the Critical Point: test program

```python
"""
Result under test: in van der Waals square-gradient theory the liquid-vapour
tension vanishes as  gamma = 16 * pc * sigma * t**1.5,  t = 1 - T/Tc,
for an attraction -eps*(sigma/r)**6 outside a hard core of diameter sigma.
Reduced units: density n in critical densities, energy density in pc,
length in sigma. KAPPA is the square-gradient coefficient in these units.
The Ising model on a square lattice (K = J/kT) serves as a control in which
fluctuations can be left out (layered mean field) or kept (transfer matrix).
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, N_A
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigvalsh
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30
KAPPA = 3.0


# ---------- van der Waals bulk fluid ----------
def free_energy(n, T, log=np.log):
    return 8 * T / 3 * n * log(n / (3 - n)) - 3 * n**2


def chem_pot(n, T, log=np.log):
    return 8 * T / 3 * (log(n / (3 - n)) + 3 / (3 - n)) - 6 * n


def pressure(n, T):
    return 8 * T * n / (3 - n) - 3 * n**2


def coexistence(t):
    """Vapour and liquid densities from equal pressure and chemical potential."""
    t = mp.mpf(t)
    T, s = 1 - t, mp.sqrt(t)
    root = mp.findroot(
        lambda g, l: [pressure(g, T) - pressure(l, T),
                      chem_pot(g, T, mp.log) - chem_pot(l, T, mp.log)],
        (1 - 2 * s + 0.4 * t, 1 + 2 * s + 0.4 * t), maxsteps=50)
    vapour, liquid = root[0], root[1]
    assert 0 < vapour < 1 < liquid < 3
    return vapour, liquid


def tension_integral(t):
    """Tension in pc*sigma from the first-integral formula, full free energy."""
    vapour, liquid = coexistence(t)
    T = 1 - mp.mpf(t)
    mu, p = chem_pot(vapour, T, mp.log), pressure(vapour, T)

    def integrand(n):
        excess = free_energy(n, T, mp.log) - mu * n + p
        return mp.sqrt(2 * KAPPA * abs(excess))
    return float(mp.quad(integrand, [vapour, 1, liquid]))


def local_exponent(t):
    up, down = t * 1.02, t * 0.98
    return np.log(tension_integral(up) / tension_integral(down)) / np.log(up / down)


# ---------- interface relaxed on a grid, from the functional itself ----------
def relax_interface(t, half=2000):
    vapour, liquid = map(float, coexistence(t))
    T = 1 - t
    mu, p = chem_pot(vapour, T), pressure(vapour, T)
    scale = 1 / np.sqrt(t)
    z = np.linspace(-14 * scale, 14 * scale, 2 * half + 1)
    h = z[1] - z[0]
    mid, amp = (liquid + vapour) / 2, (liquid - vapour) / 2
    n = mid + amp * np.tanh(z / scale + np.arctanh((1 - mid) / amp))
    n[0], n[-1], n[half] = vapour, liquid, 1.0
    fixed = [0, half, 2 * half]

    def force(n):
        r = np.zeros_like(n)
        r[1:-1] = (chem_pot(n[1:-1], T) - mu
                   - KAPPA * (n[2:] - 2 * n[1:-1] + n[:-2]) / h**2)
        return r
    for _ in range(40):
        r = force(n)
        r[fixed] = 0
        band = np.zeros((3, n.size))
        band[0, 1:] = -KAPPA / h**2
        band[2, :-1] = -KAPPA / h**2
        band[1] = 24 * T / (n * (3 - n)**2) - 6 + 2 * KAPPA / h**2
        for i in fixed:
            band[1, i] = 1
            if i + 1 < n.size:
                band[0, i + 1] = 0
            if i > 0:
                band[2, i - 1] = 0
        step = solve_banded((1, 1), band, -r)
        n = n + step
        if np.max(abs(step)) < 1e-9:
            break
    assert np.max(abs(step)) < 1e-9
    # the pinned middle point must feel no force: the interface is free to move
    assert abs(force(n)[half]) < 1e-2 * t**1.5
    bulk_part = h * np.sum(free_energy(n, T) - mu * n + p)
    grad_part = KAPPA / 2 * np.sum(np.diff(n)**2) / h
    levels = vapour + np.array([0.1, 0.9]) * (liquid - vapour)
    width = np.diff(np.interp(levels, n, z))[0]
    return bulk_part + grad_part, grad_part, width


# ---------- gradient coefficient from the Fourier transform of the attraction ----------
def gradient_ratio(k):
    """[u(k)-u(0)]/k^2 divided by a*sigma^2 with a = 2 pi/3, eps = sigma = 1."""
    g = lambda x: (1 - np.sin(x) / x) / x**4
    total = quad(g, k, 1, limit=300)[0] + quad(g, 1, 200, limit=500)[0]
    return 4 * np.pi * k * total / (2 * np.pi / 3)


r1, r2 = gradient_ratio(0.02), gradient_ratio(0.01)
m_limit = 2 * r2 - r1          # removes the term linear in k
assert abs(m_limit - 1) < 1e-3

# ---------- limiting law ----------
amp_ratio = {t: tension_integral(t) / (16 * t**1.5) for t in (0.001, 0.004)}
corr = {t: (amp_ratio[t] - 1) / t for t in amp_ratio}
assert abs(amp_ratio[0.001] - 1) < 5e-3
assert abs(corr[0.001] - corr[0.004]) < 0.05   # correction is linear in t
exponents = {t: local_exponent(t) for t in (0.001, 0.01, 0.05, 0.1, 0.2)}
assert abs(exponents[0.001] - 1.5) < 5e-3

# ---------- carbon dioxide example, rough inputs ----------
Tc, pc, slot = 304.0, 7.4e6, 50e-9
temps = (293.0, 303.0)
gamma_rough, mu_meas = 1.2e-3, 1.26
b = k_B * Tc / (8 * pc)
sigma = (3 * b / (2 * np.pi))**(1 / 3)
unit = pc * sigma
ts = [1 - T / Tc for T in temps]
full, relaxed, widths = [], [], []
for t in ts:
    g_int = tension_integral(t)
    g_rel, g_grad, wid = relax_interface(t)
    assert abs(g_rel / g_int - 1) < 1e-3
    assert abs(g_grad / g_rel - 0.5) < 1e-3
    full.append(g_int)
    relaxed.append(g_rel)
    widths.append(wid)
width_law = [2 * np.arctanh(0.8) / np.sqrt(t) for t in ts]
assert abs(widths[1] / width_law[1] - 1) < 0.02

# ---------- fluctuations in a sphere of radius xi against the order parameter ----------
window = lambda x: 3 * (np.sin(x) - x * np.cos(x)) / x**3
V1 = 4 * np.pi / 3
F_wave = V1 / (2 * np.pi**2) * quad(
    lambda q: q**2 * window(q)**2 / (1 + q**2), 1e-3, 200, limit=1000)[0]
pair = lambda r: 3 * r**2 - 9 * r**3 / 4 + 3 * r**5 / 16
F_real = V1 * quad(lambda r: pair(r) * np.exp(-r) / (4 * np.pi * r), 0, 2)[0]
assert abs(F_wave / F_real - 1) < 1e-3
fluct = []
for t in ts:
    xi = sigma / (2 * np.sqrt(t))
    variance = k_B * Tc * F_real / (pc * 12 * t * V1 * xi**3)
    fluct.append(variance / (4 * t))
    assert abs(fluct[-1] / (2 * F_real / (3 * np.sqrt(t))) - 1) < 1e-9


# ---------- nonlocal attraction against the square gradient, tanh profiles ----------
def overlap(a):
    return a * a / 3 if a < 1e-3 else a / np.tanh(a) - 1


direct = quad(lambda x: (np.tanh(x) - np.tanh(x + 1.7))**2, -20, 20, limit=200)[0]
assert abs(direct - 4 * overlap(1.7)) < 1e-7


def tanh_tensions(t):
    vapour, liquid = map(float, coexistence(t))
    T = 1 - t
    mu, p = chem_pot(vapour, T), pressure(vapour, T)
    mid, amp = (liquid + vapour) / 2, (liquid - vapour) / 2

    def excess(x):
        n = mid + amp * np.tanh(x)
        return free_energy(n, T) - mu * n + p
    well = quad(excess, -18, 18, limit=300)[0]
    local = 2 * np.sqrt(well * 2 * KAPPA * amp**2 / 3)

    def nonlocal_tension(w):
        near = quad(lambda s: overlap(s / w), 0, 1)[0]
        far = quad(lambda s: overlap(s / w) / s**4, 1, np.inf, limit=200)[0]
        return w * well + 2 * w * amp**2 * 9 / 4 * (near + far)
    best = minimize_scalar(nonlocal_tension, bounds=(0.3 / t**0.5, 3 / t**0.5),
                           method="bounded")
    return local, best.fun


nonlocal_change = []
for t, g in zip(ts, full):
    loc, nonloc = tanh_tensions(t)
    assert -1e-6 < loc / g - 1 < 0.02      # trial profile gives an upper bound
    nonlocal_change.append(nonloc / loc - 1)

# critical density: van der Waals against a rough measured value
rho_vdw = 0.044 / N_A / (3 * b)
rho_rough = 470.0


# ---------- Ising control: fluctuations kept ----------
def log_eigenvalues(K, wrap, L=10):
    """Two largest ln(eigenvalues); wrap=-1 forces an interface into the strip."""
    states = np.arange(2**L)
    spins = 1 - 2 * ((states[:, None] >> np.arange(L)) & 1)
    bonds = np.sum(spins[:, :-1] * spins[:, 1:], axis=1) + wrap * spins[:, -1] * spins[:, 0]
    half_row = np.exp(K * bonds / 2)
    between = np.exp(K * (spins @ spins.T))
    ev = eigvalsh(half_row[:, None] * between * half_row[None, :])
    return np.log(ev[-1]), np.log(ev[-2])


ising = lambda K: 2 * K + np.log(np.tanh(K))
strip = {}
for K in (0.6, 0.8):
    strip[K] = log_eigenvalues(K, 1)[0] - log_eigenvalues(K, -1)[0]
    assert abs(strip[K] - ising(K)) < 3e-3     # finite strip width
top, second = log_eigenvalues(0.25, 1)
inv_corr = top - second
assert abs(inv_corr + ising(0.25)) < 3e-3      # inverse correlation length above Tc
Kc = brentq(ising, 0.3, 0.6, xtol=1e-15)
ising_exp = np.log(ising(Kc / (1 - 0.002)) / ising(Kc / (1 - 0.001))) / np.log(2)
nu_exp = np.log(ising(Kc / 1.002) / ising(Kc / 1.001)) / np.log(np.log(1.002) / np.log(1.001))
assert abs(ising_exp - 1) < 0.01 and abs(nu_exp - 1) < 0.01


# ---------- Ising control: fluctuations left out ----------
def layered_mean_field(t, N=250):
    K = 0.25 / (1 - t)
    bulk = brentq(lambda m: m - np.tanh(4 * K * m), np.sqrt(t), 0.999)
    m = bulk * np.tanh((np.arange(N) + 0.5) * np.sqrt(2 * t))
    for _ in range(8000):
        left = np.concatenate(([-m[0]], m[:-1]))
        right = np.concatenate((m[1:], [bulk]))
        new = np.tanh(K * (2 * m + left + right))
        change = np.max(abs(new - m))
        m = new
    assert change < 1e-12
    g = lambda x: (-2 * K * x**2 + (1 + x) / 2 * np.log((1 + x) / 2)
                   + (1 - x) / 2 * np.log((1 - x) / 2))
    profile = np.concatenate((-m[::-1], m))
    return np.sum(g(profile) - g(bulk)) + K / 2 * np.sum(np.diff(profile)**2)


mf_exp = np.log(layered_mean_field(0.01) / layered_mean_field(0.005)) / np.log(2)
assert abs(mf_exp - 1.5) < 0.03

# ---------- output ----------
print(f"gradient coefficient m/(a sigma^2), k->0: {m_limit:.5f}")
for t in amp_ratio:
    print(f"t={t}: tension/(16 pc sigma t^1.5) = {amp_ratio[t]:.6f}, (ratio-1)/t = {corr[t]:.4f}")
for t, e in exponents.items():
    print(f"local exponent, full van der Waals, t={t}: {e:.4f}")
print(f"CO2 rough inputs: Tc = {Tc:.0f} K, pc = {pc/1e6:.1f} MPa, slot = {slot*1e9:.0f} nm")
print(f"b = {b*1e27:.5f} nm^3, sigma = {sigma*1e9:.4f} nm")
print(f"amplitude 16 pc sigma = {16*unit*1e3:.2f} mN/m")
for i, T in enumerate(temps):
    t = ts[i]
    print(f"--- T = {T:.0f} K, t = {t:.5f}")
    print(f"tension, limiting law: {16*unit*t**1.5*1e3:.5f} mN/m")
    print(f"tension, integral formula: {full[i]*unit*1e3:.5f} mN/m")
    print(f"tension, relaxed interface: {relaxed[i]*unit*1e3:.5f} mN/m")
    print(f"10-90 width: relaxed {widths[i]*sigma*1e9:.3f} nm, law {width_law[i]*sigma*1e9:.3f} nm")
    print(f"10-90 width / slot width: {widths[i]*sigma/slot:.3f}")
    print(f"2 gamma/D (capillary pressure estimate for thin films, sharp meniscus): {2*full[i]*unit/slot/1e3:.3f} kPa")
    print(f"fluctuation / order parameter squared: {fluct[i]:.3f}")
    print(f"change of tension by nonlocal attraction: {100*nonlocal_change[i]:.2f} %")
print("--- comparison with measurement")
print(f"fluctuation factor F: {F_real:.5f}")
print(f"rough measured tension at {temps[0]:.0f} K: {gamma_rough*1e3:.1f} mN/m")
print(f"rough measured / van der Waals tension there: {gamma_rough/(full[0]*unit):.2f}")
scaled = [gamma_rough * (ts[1] / ts[0])**e for e in (1.5, mu_meas)]
for e, g in zip((1.5, mu_meas), scaled):
    print(f"scaled to {temps[1]:.0f} K, exponent {e}: {g*1e3:.4f} mN/m, 2 gamma/D = {2*g/slot/1e3:.2f} kPa")
print(f"ratio of the two scaled tensions: {scaled[1]/scaled[0]:.3f}")
print(f"nu implied by exponent {mu_meas} in three dimensions: {mu_meas/2:.2f}")
print(f"critical density: van der Waals {rho_vdw:.0f} kg/m^3, rough measured {rho_rough:.0f} kg/m^3")
print("--- square-lattice Ising control")
for K in strip:
    print(f"K={K}: tension/kT per spacing, strip {strip[K]:.5f}, formula {ising(K):.5f}")
print(f"K=0.25: inverse correlation length, strip {inv_corr:.5f}, formula {-ising(0.25):.5f}")
print(f"critical coupling Kc: {Kc:.6f}")
print(f"exponent of tension/kT: mean field {mf_exp:.4f}, with fluctuations {ising_exp:.4f}")
print(f"correlation-length exponent nu, with fluctuations: {nu_exp:.4f}")
print("finished without a failed check")
```

Running it gives:

```
gradient coefficient m/(a sigma^2), k->0: 0.99999
t=0.001: tension/(16 pc sigma t^1.5) = 0.999836, (ratio-1)/t = -0.1640
t=0.004: tension/(16 pc sigma t^1.5) = 0.999344, (ratio-1)/t = -0.1641
local exponent, full van der Waals, t=0.001: 1.4998
local exponent, full van der Waals, t=0.01: 1.4984
local exponent, full van der Waals, t=0.05: 1.4916
local exponent, full van der Waals, t=0.1: 1.4829
local exponent, full van der Waals, t=0.2: 1.4643
CO2 rough inputs: Tc = 304 K, pc = 7.4 MPa, slot = 50 nm
b = 0.07090 nm^3, sigma = 0.3235 nm
amplitude 16 pc sigma = 38.30 mN/m
--- T = 293 K, t = 0.03618
tension, limiting law: 0.26363 mN/m
tension, integral formula: 0.26205 mN/m
tension, relaxed interface: 0.26205 mN/m
10-90 width: relaxed 3.684 nm, law 3.737 nm
10-90 width / slot width: 0.074
2 gamma/D (capillary pressure estimate for thin films, sharp meniscus): 10.482 kPa
fluctuation / order parameter squared: 0.659
change of tension by nonlocal attraction: -2.71 %
--- T = 303 K, t = 0.00329
tension, limiting law: 0.00723 mN/m
tension, integral formula: 0.00722 mN/m
tension, relaxed interface: 0.00722 mN/m
10-90 width: relaxed 12.377 nm, law 12.393 nm
10-90 width / slot width: 0.248
2 gamma/D (capillary pressure estimate for thin films, sharp meniscus): 0.289 kPa
fluctuation / order parameter squared: 2.185
change of tension by nonlocal attraction: -0.79 %
--- comparison with measurement
fluctuation factor F: 0.18799
rough measured tension at 293 K: 1.2 mN/m
rough measured / van der Waals tension there: 4.58
scaled to 303 K, exponent 1.5: 0.0329 mN/m, 2 gamma/D = 1.32 kPa
scaled to 303 K, exponent 1.26: 0.0585 mN/m, 2 gamma/D = 2.34 kPa
ratio of the two scaled tensions: 1.778
nu implied by exponent 1.26 in three dimensions: 0.63
critical density: van der Waals 344 kg/m^3, rough measured 470 kg/m^3
--- square-lattice Ising control
K=0.6: tension/kT per spacing, strip 0.57899, formula 0.57834
K=0.8: tension/kT per spacing, strip 1.19058, formula 1.19058
K=0.25: inverse correlation length, strip 0.90686, formula 0.90683
critical coupling Kc: 0.440687
exponent of tension/kT: mean field 1.5040, with fluctuations 1.0010
correlation-length exponent nu, with fluctuations: 0.9997
finished without a failed check
```
